# The Shockley-Ramo theorem in a depletion layer with fixed space charge

## Second half: energy balance and a hole in GaAs

### Symbols and results carried over

A carrier $q$ at $\mathbf r(t)$ has velocity $\mathbf v$. Electrodes $S_j$ have potentials $V_j$ and charges $Q_j$, and $i_j$ is the current from the circuit into electrode $j$. The permittivity $\varepsilon$ is static, symmetric and independent of field, and $\rho_0$ is the fixed space charge. The weighting potential $\psi_k$ solves $\nabla\cdot(\varepsilon\nabla\psi_k)=0$ with the value one on $S_k$ and zero on the other electrodes. Reciprocity gave $i_k=-q\,\mathbf v\cdot\nabla\psi_k$, equation (5). In a planar layer with the n+ contact at $x=0$ and the p+ contact at $x=d$, this is $i_n=qv_x/d$. If mobile electrons leave only a width $W$ depleted, $1/W$ replaces $1/d$.

### Second derivation: energy balance

The field energy of a point charge is infinite, so let the carrier be a small rigid cloud of density $\rho_q$ and total charge $q$. Its size goes to zero at the end. The field energy is

$$U=\tfrac12\int_\Omega\nabla\phi\cdot\varepsilon\nabla\phi\,dV .$$

Since $\varepsilon$ is symmetric and static, its time derivative, followed by an integration by parts, is

$$\dot U=\int\nabla\phi\cdot\varepsilon\nabla\dot\phi\,dV
=\oint\phi\,\mathbf n\cdot\varepsilon\nabla\dot\phi\,dS-\int\phi\,\nabla\cdot(\varepsilon\nabla\dot\phi)\,dV .$$

The surface term is $\sum_jV_j\dot Q_j=\sum_jV_ji_j$. In the volume term Poisson's equation gives $\nabla\cdot(\varepsilon\nabla\dot\phi)=-\dot\rho_q$, because $\rho_0$ is fixed. Charge conservation for the moving cloud gives $\dot\rho_q=-\nabla\cdot(\rho_q\mathbf v)$. The volume term becomes, after another integration by parts,

$$\int\phi\,\dot\rho_q\,dV=\int\rho_q\,\mathbf v\cdot\nabla\phi\,dV .$$

There is no surface contribution, since the cloud does not touch the boundary. Rearranged,

$$\sum_jV_ji_j=\dot U-\int\rho_q\,\mathbf v\cdot\nabla\phi\,dV .\tag{9}$$

The batteries' power goes partly into the field and partly into work done by the field on the carrier.

One balance cannot by itself yield several electrode currents. Their dependence on the potentials supplies the rest. Split the potential as

$$\phi=\phi_V+\phi_c,\qquad \phi_V=\sum_jV_j\psi_j ,$$

where $\phi_c$ is produced by $\rho_0+\rho_q$ with all electrodes grounded. The cross term in the energy vanishes:

$$\int\nabla\phi_c\cdot\varepsilon\nabla\phi_V\,dV=\oint\phi_c\,\mathbf n\cdot\varepsilon\nabla\phi_V\,dS-\int\phi_c\,\nabla\cdot(\varepsilon\nabla\phi_V)\,dV=0 .$$

On the electrodes $\phi_c=0$, on other boundaries the normal displacement is zero, and inside $\phi_V$ has no source. So $U=U_V+U_c$. The part $U_V$ is constant in time, because the $V_j$ are constant, and $U_c$ does not depend on the $V_j$. Inserting the split into (9) and collecting the terms with $V_j$ on the left,

$$\sum_jV_j\left[i_j+\int\rho_q\,\mathbf v\cdot\nabla\psi_j\,dV\right]=\dot U_c-\int\rho_q\,\mathbf v\cdot\nabla\phi_c\,dV .\tag{10}$$

Consider this equation for the same instantaneous position and velocity at different sets of potentials. The right side does not depend on them. Nor does $i_j$: the part of $Q_j$ due to $\phi_V$ is constant in time, and the part due to $\phi_c$ does not involve the potentials. Setting all $V_j=0$ shows that the right side is zero. Setting $V_k$ to a nonzero value and the others to zero then shows that the bracket for $j=k$ is zero. As the cloud shrinks, $\int\rho_q\nabla\psi_k\,dV\to q\nabla\psi_k(\mathbf r)$, and

$$i_k=-q\,\mathbf v\cdot\nabla\psi_k ,$$

which is (5) again.

The vanishing right side of (10) has its own meaning. Work done on the carrier by the fixed charge, and by the carrier's own images, is paid for by the stored energy $U_c$ and not by the batteries. This is why equating battery power with $q\,\mathbf v\cdot\mathbf E$, where $\mathbf E$ is the actual field, generally gives the wrong instantaneous current when space charge is present, although the two can agree at particular points, such as the middle of a uniformly doped planar layer.

### What each derivation assumes

Both derivations need the quasi-static approximation, a static permittivity independent of field, and space charge that stays fixed. Neither needs a law of motion. The carrier may drift, accelerate or scatter, since only its instantaneous position and velocity enter.

Reciprocity compares two electrostatic problems at one instant. It yields the electrode charge as well as the current, and the potentials need not be constant: if they vary, (4) adds the capacitive current $\sum_jC_{jk}\dot V_j$ to (5). The symmetry of $\varepsilon$ is used once, to cancel two gradient terms. With a tensor that is not symmetric they still cancel if $\psi_k$ is computed with the transposed tensor.

The energy argument uses symmetry to write the rate of change of stored energy. It also uses a family of potentials, although the device operates at one set. That family includes grounded electrodes, at which a real diode might not be depleted. This does no harm here, because $\rho_0$ is held fixed by assumption while the potentials are varied.

The difference matters once electrons respond. The space charge then changes with bias, so $\phi_c$, $U_c$ and the currents all depend on the potentials, and the step after (10) is lost. The reciprocity argument survives in linearized form, as (8) shows. In return, the energy argument tells which part of the carrier's energy comes from the batteries.

### Motion of a hole through the layer

Take the planar layer fully depleted, with fixed donor charge density $eN$ and a potential drop $V$ from n+ to p+. This drop includes the built-in part. Gauss's law gives $E'=eN/\varepsilon$, so $E=E(0)+eNx/\varepsilon$. The condition $\int_0^dE\,dx=V$ fixes $E(0)=V/d-eNd/2\varepsilon$, and

$$E(x)=\frac Vd+\frac{eN}{\varepsilon}\left(x-\frac d2\right).\tag{11}$$

Full depletion requires $E(0)>0$, that is $V>eNd^2/2\varepsilon$. A hole, $q=e$, moves towards larger $x$. Its drift is modelled by

$$v=\frac{\mu E}{1+\mu E/v_s},\qquad \frac1v=\frac1{\mu E}+\frac1{v_s},$$

with mobility $\mu$ and saturation speed $v_s$. Since $dE=(eN/\varepsilon)\,dx$, the transit time from the release point $x_0$ is

$$t=\int_{x_0}^d\frac{dx}{v}=\frac{\varepsilon}{\mu eN}\ln\frac{E(d)}{E(x_0)}+\frac{d-x_0}{v_s}.\tag{12}$$

The example is a GaAs layer with $d=10$ µm, $N=10^{14}$ cm$^{-3}$, $V=10$ V and $x_0=1$ µm at 300 K. Rough material values are a relative permittivity of 12.9, $\mu=400$ cm²/Vs and $v_s=10^7$ cm/s. Full depletion needs 7.014 V, so the field at the contacts is $10\mp7.014$ kV/cm, or 2.986 and 17.014 kV/cm. At release it is 4.389 kV/cm. The comparison flight keeps everything the same except the doping, which is removed, and its field is 10 kV/cm throughout. The weighting field is 1000 cm$^{-1}$ in both.

| Time (ps) | Doped: $x$ (µm), $i_n$ (nA) | Undoped: $x$ (µm), $i_n$ (nA) |
|---|---|---|
| 0 | 1.00, 0.239 | 1.00, 0.458 |
| 100 | 2.82, 0.348 | 3.86, 0.458 |
| 200 | 5.39, 0.475 | 6.71, 0.458 |
| 300 | 8.77, 0.608 | 9.57, 0.458 |

With doping the current rises because the hole speeds up, reaching 0.649 nA at the p+ contact. The factor $e/d$ between speed and current is the same in both columns.

In (12) the prefactor of the logarithm is $d$ divided by $\mu$ times the field difference of 14.03 kV/cm, which is 178 ps. The transit time is $178\ln(17.014/4.389)+90=331$ ps. Without doping the speed is $4\times10^6/1.4=2.86\times10^6$ cm/s, and 9 µm take 315 ps. The doped flight is longer although its mean field over those 9 µm is higher, because the slow initial stretch outweighs the fast final one. Numerical integration of the motion was tested against both times.

The hole delivers $0.9e$ in both cases, as (6) requires. If it was created together with an electron that returns to the n+ contact, the electron delivers $-e(0.9-1)=0.1e$, and the pair gives $e$.

### The energy account

With grounded plates, the fixed charge produces the potential $\phi_\rho=(eN/2\varepsilon)\,x(d-x)$: its second derivative is $-eN/\varepsilon$, and it vanishes at both plates. The energy stored jointly by the hole's field and the fixed charge's field is $e\phi_\rho(x)$, by the same integration by parts as before.

This energy is 0.631 eV at release and 1.753 eV at mid-layer. In this account the whole 10 V drop is credited to the batteries. In a real diode they supply only the applied part, and the share of the built-in part comes from the chemical energy of carriers in the contacts. On the way to mid-layer the batteries, so counted, supply $10\times4/10=4$ eV, but the field does only 2.878 eV of work on the hole. The missing 1.122 eV is the increase in stored energy. Over the whole flight the batteries supply 9 eV and the hole receives 9.631 eV, the stored 0.631 eV having been released. The balance was tested with energies summed from numerically solved fields.

### Real layers

The thickness and fields are plausible for a detector layer, but the donor density is low for GaAs. At 10 V a doping above about $1.4\times10^{14}$ cm$^{-3}$ would leave the layer partly depleted, and (8) would apply. The undepleted part must then follow the carrier. Let $\delta E_1$ and $\delta E_2$ be field disturbances in the depleted and undepleted parts. Constant voltage gives $W\delta E_1+(d-W)\delta E_2=0$, and equal total current gives $\varepsilon\,\delta\dot E_1=\varepsilon\,\delta\dot E_2+e\mu_nN\,\delta E_2$. Eliminating $\delta E_1$ gives decay with time constant $(\varepsilon/e\mu_nN)(d/W)$. For the example layer with its original doping but a drop of only 3 V, counted from the neutral part of the layer, the depleted width is $W=6.5$ µm. With a rough electron mobility $\mu_n=8000$ cm²/Vs the time constant is then about 14 ps. The formula assumes the electron density $N$ throughout the undepleted part. If the 3 V are counted from an n+ contact of $10^{17}$ cm$^{-3}$, $W$ falls to 6.3 µm, and with the electrons spilled from that contact the response shortens to 11–12 ps. Over much shorter times the electrons count as fixed, and the weighting field is $1/d$.

Even at 10 V, electrons spill from the n+ contact into the layer. For a contact density of $10^{17}$ cm$^{-3}$ the effective weighting width is 9.86 µm, so the weighting field rises by 1.4%, and the transit time becomes 334 ps. Halving the mesh step moved that width by 0.09 nm. These values pin the electron density at the contact surface; an n+ region doped to $10^{17}$ cm$^{-3}$ gives 9.87 µm and 1.3%. Holes spilling from the p+ contact, left out here, would raise the weighting field by about another 0.15% if their density were pinned at the same value at the surface. For a p+ region doped to $10^{17}$ cm$^{-3}$ its own depletion cancels this, and the net change is about 0.01%. Diffusion matters more for a single hole. With $D=\mu kT/e$ the uniform-field estimate $\sqrt{2Dt}$ gives a spread of 0.8 µm. In the doped layer the speed rises along the path, so a hole that is ahead also moves faster, and with $D$ kept at this low-field value the spread grows to about 1.4 µm by the time of arrival. If $D$ falls with the mobility at higher field, the spread is nearer 1.2 µm when $D$ follows $v/E$ and 1.1 µm when it follows $dv/dE$. This changes the path but not (5). Real layers also trap carriers. A hole held at mid-layer has delivered $0.4e$ instead of $0.9e$. Breakdown is remote: the peak field is about 7% of the roughly 250 kV/cm expected for a layer this thick and lightly doped. The 400 kV/cm used in the numerical output suits thinner, more heavily doped layers. A 50 Ω load on a diode 100 µm square smooths the current over 5.7 ps. The remaining estimates stand in the numerical output.

## Computed values

```
Two-dimensional test (layer height = 1, dimensionless)
Largest current error of theorem: 2.3e-09
Largest current in test: 1.2
Largest path separation due to space charge: 0.0576
Relative error if actual field is used: 0.241
Image-sum error of induced fraction: 2.5e-06
GaAs layer, fully depleted
Thickness: 10 um
Release point from n+ contact: 1 um
Donor density: 1e+14 cm^-3
Total potential drop: 10 V
Temperature: 300 K
Relative permittivity (rough): 12.9
Hole mobility (rough): 400 cm2/Vs
Hole saturation speed (rough): 1e+07 cm/s
Full-depletion drop: 7.014 V
Field at n+, release, p+: 2.986, 4.389, 17.014 kV/cm
Field without doping: 10 kV/cm
Weighting field, both cases: 1000 cm^-1
t=0 ps: doped x=1.000 um, i=0.2393 nA; undoped x=1.000 um, i=0.4578 nA
t=100 ps: doped x=2.822 um, i=0.3483 nA; undoped x=3.857 um, i=0.4578 nA
t=200 ps: doped x=5.385 um, i=0.4752 nA; undoped x=6.714 um, i=0.4578 nA
t=300 ps: doped x=8.766 um, i=0.6078 nA; undoped x=9.571 um, i=0.4578 nA
Final current, doped: 0.6488 nA
Transit time, doped: 331.5 ps
Transit time, undoped: 315 ps
Hole charge collected, doped and undoped: 0.90000, 0.90000 e
Stored cross energy at release: 0.6312 eV
Stored cross energy at mid-layer: 1.753 eV
Release to mid-layer: battery 4.0000, carrier 2.8778 eV
Release to p+: battery 9.0000, carrier 9.6312 eV
Partly depleted layer, charge 2 um from p+ contact
Potential drop: 3 V
Depleted width: 6.512 um
Induced fraction on p+: direct 0.69287, bias derivative 0.69287, width formula 0.69287
Fraction if full thickness were used: 0.8
Electron mobility (rough): 8000 cm2/Vs
Response time of undepleted part: 13.7 ps
Neglected effects, fully depleted example
Electron density at n+ contact: 1e+17 cm^-3
Weighting width with electron spill: 9.8592 um
Its shift on halving the mesh step: 0.094 nm
Transit time with electron spill: 334 ps
Diffusion spread sqrt(2Dt): 0.83 um
Probability of return to n+ contact: 4.4e-07
Distance where image field = release field: 8 nm
Peak field / rough breakdown field 400 kV/cm: 0.043
Tunnelling exponent (gap 1.42 eV, mass 0.06): 1.7e+03
Velocity relaxation time (hole mass 0.5): 0.11 ps
Light crossing time: 0.12 ps
RC time (100 um square diode, 50 ohm): 5.7 ps
```
